**Heavy- and light-hole crossing in a strained (001) quantum well**

The program tests the in-plane tension $e^*=2\gamma_2E_1/[|b|(1+2C_{12}/C_{11})]$ at which the lowest heavy- and light-hole levels of an infinite well coincide at zero in-plane wavevector. Here $E_1=\hbar^2\pi^2/(2m_0L^2)$, $L$ is the strained well width, $\gamma_2$ a Luttinger parameter, $b$ the shear deformation potential, and $C_{11}$, $C_{12}$ are elastic constants. A six-band Hamiltonian is built from orbital and spin matrices, discretized on a grid and searched for the crossing; the program asserts agreement with the formula to 2 parts in 10,000. It also asserts that the crossing does not move when the spin-orbit splitting is reduced to one fifth, and that a scan from −3 to +3 percent strain shows one crossing. For the 10 nm example both the formula and the 120-point grid give 0.4156 percent. The finite-well solver is asserted against the one-band matching condition, and the in-plane Hamiltonian against the bulk dispersion law. With a 0.15 eV barrier the crossing falls to 0.206 percent, so the infinite-wall value is about twice what such a well needs.

## Numerical check

```python
"""Heavy/light-hole degeneracy in a strained (001) infinite quantum well.

Result under test: at zero in-plane wavevector the lowest heavy- and
light-hole levels coincide at the in-plane tensile strain
    e* = 2 g2 E1 / (|b| (1 + 2 C12/C11)),   E1 = hbar^2 pi^2 / (2 m0 L^2).
g1, g2, g3: Luttinger parameters; b: shear deformation potential (eV);
L: strained well width (nm); DELTA: spin-orbit splitting (eV).
Hole energies are positive downward from the mean valence edge of the well.
Independent road: six-band Hamiltonian from orbital and spin matrices,
discretized on a grid, with a numerical search for the crossing.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh, null_space
from scipy.optimize import brentq, minimize_scalar

g1, g2, g3 = 6.9, 2.1, 2.9
b, ratio, L, DELTA = -2.0, 0.45, 10.0, 0.34
T = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/2m0 in eV nm^2


def e_one(width):
    return T * (np.pi / width)**2


def strain_formula(width):
    return 2 * g2 * e_one(width) / (abs(b) * (1 + 2 * ratio))


def q_strain(e):
    return b * (-2 * ratio * e - e)


E1 = e_one(L)
e_star = strain_formula(L)
ezz = -2 * ratio * e_star

# Free surface: minimize cubic elastic energy at unit in-plane strain.
relaxed = minimize_scalar(
    lambda z: 0.5 * (2 + z**2) + ratio * (1 + 2 * z)).x
assert abs(relaxed + 2 * ratio) < 1e-6

# Orbital (p states) and spin matrices, six-dimensional product space.
levi = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[i, j, k], levi[i, k, j] = 1, -1
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
orb = [np.kron(-1j * levi[i], np.eye(2)) for i in range(3)]
spin = [np.kron(np.eye(3), p / 2) for p in pauli]
LS = sum(o @ s for o, s in zip(orb, spin))
SO = DELTA * (np.eye(6) / 3 - 2 * LS / 3)
W = np.kron(np.diag([1.0, 1.0, -2.0]), np.eye(2))
Jz6 = orb[2] + spin[2]
sub = {m: null_space(Jz6 - m * np.eye(6)) for m in (1.5, 0.5)}
assert sub[1.5].shape[1] == 1 and sub[0.5].shape[1] == 2

# J = 3/2 matrices by projection; compare with the p-orbital operators.
U = null_space(LS - 0.5 * np.eye(6))
J = [U.conj().T @ (o + s) @ U for o, s in zip(orb, spin)]
I4 = np.eye(4)
W4 = U.conj().T @ W @ U


def strain_matrix(e):
    parts = (e, e, -2 * ratio * e)
    return b * sum((m @ m - 1.25 * I4) * x for m, x in zip(J, parts))


assert np.allclose((g1 + 2.5 * g2) * I4 - 2 * g2 * J[2] @ J[2],
                   g1 * I4 - 2 * g2 * W4)
assert np.allclose(strain_matrix(0.01), q_strain(0.01) * W4)


def levels(kin, inside, barrier, e, m, so_scale=1.0, count=1):
    """Lowest hole levels with angular momentum m along the growth axis.
    kin: matrix of T*kz^2; inside: matrix of the well's indicator function."""
    v = sub[m]
    n, d = len(kin), v.shape[1]

    def cut(a):
        return v.conj().T @ a @ v

    h = (np.kron(kin, cut(g1 * np.eye(6) - 2 * g2 * W))
         + np.kron(inside, q_strain(e) * cut(W))
         + np.kron(np.eye(n), so_scale * cut(SO))
         + np.kron(barrier * (np.eye(n) - inside), np.eye(d)))
    return eigh(h, eigvals_only=True, subset_by_index=[0, count - 1])


def crossing(kin, inside, barrier, so_scale=1.0):
    return brentq(lambda e: levels(kin, inside, barrier, e, 1.5, so_scale)[0]
                  - levels(kin, inside, barrier, e, 0.5, so_scale)[0],
                  0.0, 0.01, xtol=1e-10)


# Infinite well on a finite-difference grid.
def grid_kinetic(n):
    h = L / (n + 1)
    return T / h**2 * (2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1))


grid_roots = [crossing(grid_kinetic(n), np.eye(n), 0.0) for n in (60, 120)]
assert abs(grid_roots[1] / e_star - 1) < 2e-4    # grid error (pi h/L)^2/12
weak_so = crossing(grid_kinetic(120), np.eye(120), 0.0, 0.2)
assert abs(weak_so / grid_roots[1] - 1) < 1e-5   # crossing ignores DELTA
K120, I120 = grid_kinetic(120), np.eye(120)
hh = levels(K120, I120, 0.0, e_star, 1.5, count=2)
lh = levels(K120, I120, 0.0, e_star, 0.5, count=2)
assert abs(hh[0] - g1 * E1) < 1e-5 and abs(lh[0] - g1 * E1) < 1e-5
assert min(hh[1], lh[1]) > g1 * E1 + 0.01        # the pair is lowest
one, mode = np.eye(1), np.array([[E1]])
gaps = [levels(mode, one, 0.0, e, 0.5)[0] - levels(mode, one, 0.0, e, 1.5)[0]
        for e in np.linspace(-0.03, 0.03, 200)]
assert np.sum(np.diff(np.sign(gaps)) != 0) == 1  # a single crossing
gap0_so = (levels(mode, one, 0.0, 0.0, 0.5)[0]
           - levels(mode, one, 0.0, 0.0, 1.5)[0])
step = 1e-5
slope = (levels(mode, one, 0.0, e_star + step, 1.5)[0]
         - levels(mode, one, 0.0, e_star + step, 0.5)[0]
         - levels(mode, one, 0.0, e_star - step, 1.5)[0]
         + levels(mode, one, 0.0, e_star - step, 0.5)[0]) / (2 * step)
assert abs(slope / (2 * abs(b) * (1 + 2 * ratio)) - 1) < 1e-4


# Finite barriers: even sine modes of a wide box centred on the well.
def box_matrices(box, count):
    n = 2 * np.arange(count) + 1
    lo, hi = (box - L) / 2, (box + L) / 2

    def cosine_part(q):
        safe = np.where(q == 0, 1, q)
        val = (np.sin(safe * np.pi * hi / box)
               - np.sin(safe * np.pi * lo / box)) / (safe * np.pi)
        return np.where(q == 0, L / box, val)

    inside = (cosine_part(n[:, None] - n[None, :])
              - cosine_part(n[:, None] + n[None, :]))
    return np.diag(T * (n * np.pi / box)**2), inside


def one_band(inverse_mass, edge, barrier):
    """Lowest even level from the matching condition k tan(kL/2) = kappa."""
    depth, c = barrier - edge, T * inverse_mass

    def match(x):
        a = np.sqrt(x / c) * L / 2
        return np.sqrt(x) * np.sin(a) - np.sqrt(max(depth - x, 0)) * np.cos(a)

    return edge + brentq(match, 0.0, min(depth, c * (np.pi / L)**2),
                         xtol=1e-14)


def one_band_crossing(barrier):
    return brentq(lambda e: one_band(g1 - 2 * g2, q_strain(e), barrier)
                  - one_band(g1 + 2 * g2, -q_strain(e), barrier), 0.0, 0.01)


V = 0.15
kin, inside = box_matrices(40.0, 70)
fine_kin, fine_inside = box_matrices(40.0, 140)
wide_kin, wide_inside = box_matrices(60.0, 210)
test_e = 0.002
hh_match = one_band(g1 - 2 * g2, q_strain(test_e), V)
lh_match = one_band(g1 + 2 * g2, -q_strain(test_e), V)
assert abs(levels(fine_kin, fine_inside, V, test_e, 1.5)[0] - hh_match) < 2e-5
assert abs(levels(fine_kin, fine_inside, V, test_e, 0.5, 1e5)[0]
           - lh_match) < 2e-5
assert abs(one_band_crossing(1e6) / e_star - 1) < 1e-3
finite_coarse = crossing(kin, inside, V)
finite = crossing(fine_kin, fine_inside, V)
finite_wide = crossing(wide_kin, wide_inside, V)
finite_high = crossing(fine_kin, fine_inside, 2 * V)
finite_simple = one_band_crossing(V)
finite_level = levels(fine_kin, fine_inside, V, finite, 1.5)[0]
assert abs(finite - finite_coarse) < 2e-5 and abs(finite - finite_wide) < 2e-5
assert finite < finite_high < e_star


# In-plane wavevector kx along [100], four-band Hamiltonian.
def in_plane(kx, kz, kz2, e):
    n = len(kz)
    eye = np.eye(n)
    mixed = (J[0] @ J[2] + J[2] @ J[0]) / 2
    h = T * (np.kron(kx**2 * eye + kz2, (g1 + 2.5 * g2) * I4)
             - 2 * g2 * (np.kron(kx**2 * eye, J[0] @ J[0])
                         + np.kron(kz2, J[2] @ J[2]))
             - 4 * g3 * kx * np.kron(kz, mixed))
    return np.linalg.eigvalsh(h + np.kron(eye, strain_matrix(e)))


px, pz = 0.3, 0.5
bulk = in_plane(px, np.array([[pz]]), np.array([[pz**2]]), 0.0)
k2 = px**2 + pz**2
root = np.sqrt(4 * g2**2 * k2**2 + 12 * (g3**2 - g2**2) * px**2 * pz**2)
assert np.allclose(bulk, T * np.array([g1 * k2 - root] * 2
                                      + [g1 * k2 + root] * 2))


def well_pair(kx, count):
    n = np.arange(1, count + 1)
    m_, n_ = np.meshgrid(n, n, indexing="ij")
    odd = (m_ + n_) % 2 == 1
    diff = np.where(odd, m_**2 - n_**2, 1)
    kz = np.where(odd, -4j * m_ * n_ / (L * diff), 0)
    lev = in_plane(kx, kz, np.diag((n * np.pi / L)**2), e_star)
    assert abs(lev[1] - lev[0]) < 1e-9 and abs(lev[3] - lev[2]) < 1e-9
    return np.array([lev[0], lev[2]]) - g1 * E1


assert np.max(np.abs(well_pair(0.0, 20))) < 1e-10
pairs = {kx: well_pair(kx, 40) for kx in (0.1, 0.3)}
pair_shift = max(np.max(np.abs(pairs[kx] - well_pair(kx, 20)))
                 for kx in pairs)
assert pair_shift < 5e-5
assert pairs[0.1][1] - pairs[0.1][0] > 1e-4      # degeneracy is lifted

# Other sizes: temperature, width, coherence of the strained layer.
kT = sc.k * 300 / sc.e
lattice = 0.565                                  # nm, rough, GaAs-like
mono = lattice / 2
e_wider = strain_formula(L + mono)
e_unstrained = brentq(
    lambda e: e - strain_formula(L * (1 - 2 * ratio * e)), 0.0, 0.01)
burgers, poisson = lattice / np.sqrt(2), ratio / (1 + ratio)
prefactor = (burgers * (1 - poisson / 4)
             / (8 * np.pi * (1 + poisson) * e_star * 0.5))
h_crit = brentq(lambda h: h - prefactor * (np.log(h / burgers) + 1),
                prefactor, 1000.0)
assert h_crit > L
mismatch_gap = 0.036                             # GaP against GaAs, rough

meV, pct = 1e3, 100
print(f"well width L = {L:.1f} nm")
print(f"gamma1, gamma2, gamma3 = {g1}, {g2}, {g3}")
print(f"b = {b} eV, C12/C11 = {ratio}, Delta = {DELTA} eV")
print(f"hbar^2/(2 m0) = {T:.6f} eV nm^2")
print(f"E1 = {E1*meV:.4f} meV")
print(f"HH1 at zero strain, no split-off = {(g1-2*g2)*E1*meV:.2f} meV")
print(f"LH1 at zero strain, no split-off = {(g1+2*g2)*E1*meV:.2f} meV")
print(f"confinement splitting 4 gamma2 E1 = {4*g2*E1*meV:.2f} meV")
print(f"same splitting with split-off band = {gap0_so*meV:.2f} meV")
print(f"strain splitting rate = {slope*meV/100:.2f} meV per percent")
print(f"degeneracy strain, formula = {e_star*pct:.4f} percent")
print(f"degeneracy strain, 60-point grid = {grid_roots[0]*pct:.4f} percent")
print(f"degeneracy strain, 120-point grid = {grid_roots[1]*pct:.4f} percent")
print(f"grid shift = {(grid_roots[1]-grid_roots[0])*pct:.5f} percent strain")
print(f"normal strain ezz = {ezz*pct:.4f} percent")
print(f"strain energy Qs at crossing = {q_strain(e_star)*meV:.2f} meV")
print(f"common level gamma1 E1 = {g1*E1*meV:.2f} meV")
print(f"next HH level at crossing = {hh[1]*meV:.2f} meV")
print(f"next LH level at crossing = {lh[1]*meV:.2f} meV")
print(f"barrier height = {V:.2f} eV")
print(f"finite well, with split-off: strain = {finite*pct:.4f} percent")
print(f"finite well, no split-off: strain = {finite_simple*pct:.4f} percent")
print(f"finite well common level = {finite_level*meV:.2f} meV")
print(f"basis shift 70 to 140 = {(finite-finite_coarse)*pct:.6f} percent")
print(f"box shift 40 to 60 nm = {(finite_wide-finite)*pct:.6f} percent")
print(f"barrier {2*V:.2f} eV: strain = {finite_high*pct:.4f} percent")
for kx, pair in pairs.items():
    print(f"kx = {kx} /nm: level shifts = {pair[0]*meV:.3f}, "
          f"{pair[1]*meV:.3f} meV")
print(f"in-plane basis shift 20 to 40 = {pair_shift*meV:.5f} meV")
print(f"kT at 300 K = {kT*meV:.2f} meV")
print(f"one monolayer = {mono:.4f} nm")
print(f"strain for L plus one monolayer = {e_wider*pct:.4f} percent")
print(f"strain if 10 nm is unstrained width = {e_unstrained*pct:.4f} percent")
print(f"Burgers length = {burgers:.3f} nm, Poisson ratio = {poisson:.3f}")
print(f"critical thickness estimate = {h_crit:.0f} nm")
print(f"GaP-GaAs mismatch, rough = {mismatch_gap*pct:.1f} percent")
print(f"rough P fraction for e* = {e_star/mismatch_gap:.2f}")
print("verified")
```

It prints:

```
well width L = 10.0 nm
gamma1, gamma2, gamma3 = 6.9, 2.1, 2.9
b = -2.0 eV, C12/C11 = 0.45, Delta = 0.34 eV
hbar^2/(2 m0) = 0.038100 eV nm^2
E1 = 3.7603 meV
HH1 at zero strain, no split-off = 10.15 meV
LH1 at zero strain, no split-off = 41.74 meV
confinement splitting 4 gamma2 E1 = 31.59 meV
same splitting with split-off band = 30.06 meV
strain splitting rate = 76.00 meV per percent
degeneracy strain, formula = 0.4156 percent
degeneracy strain, 60-point grid = 0.4155 percent
degeneracy strain, 120-point grid = 0.4156 percent
grid shift = 0.00007 percent strain
normal strain ezz = -0.3741 percent
strain energy Qs at crossing = 15.79 meV
common level gamma1 E1 = 25.95 meV
next HH level at crossing = 56.40 meV
next LH level at crossing = 136.52 meV
barrier height = 0.15 eV
finite well, with split-off: strain = 0.2061 percent
finite well, no split-off: strain = 0.2105 percent
finite well common level = 15.23 meV
basis shift 70 to 140 = -0.000000 percent
box shift 40 to 60 nm = -0.000000 percent
barrier 0.30 eV: strain = 0.2460 percent
kx = 0.1 /nm: level shifts = -1.731, 2.916 meV
kx = 0.3 /nm: level shifts = -4.962, 21.003 meV
in-plane basis shift 20 to 40 = 0.00229 meV
kT at 300 K = 25.85 meV
one monolayer = 0.2825 nm
strain for L plus one monolayer = 0.3931 percent
strain if 10 nm is unstrained width = 0.4188 percent
Burgers length = 0.400 nm, Poisson ratio = 0.310
critical thickness estimate = 28 nm
GaP-GaAs mismatch, rough = 3.6 percent
rough P fraction for e* = 0.12
verified
```
